Dear colleague,

Your question was when a step-index fibre guides a single mode. Under weak guidance the answer depends on one number, $V=k_0a\,\mathrm{NA}$, and the derivation below starts from Maxwell's equations and ends with your core radius and your two wavelengths.

The premises are these. The fibre is lossless, isotropic, non-magnetic and uniform along $z$. Its index is $n_1$ for $r<a$ and $n_2<n_1$ for $r>a$, and the cladding extends to infinity. Fields vary as $e^{i(\beta z-\omega t)}$ with $\beta>0$, and $k_0=\omega/c=2\pi/\lambda$, where $\lambda$ is the vacuum wavelength. The numerical aperture is defined as $\mathrm{NA}=\sqrt{n_1^2-n_2^2}$.

Maxwell's equations give $\nabla\times\nabla\times\mathbf E=k_0^2n^2\mathbf E$ and $\nabla\cdot(n^2\mathbf E)=0$. The second relation means $\nabla\cdot\mathbf E=-\mathbf E\cdot\nabla\ln n^2$. Inserting it into $\nabla\times\nabla\times\mathbf E=\nabla(\nabla\cdot\mathbf E)-\nabla^2\mathbf E$ yields
\begin{equation}
\nabla^2\mathbf E+k_0^2n^2\mathbf E=-\nabla\left(\mathbf E\cdot\nabla\ln n^2\right),
\label{vector}
\end{equation}
where the index step is understood as the limit of a smooth profile. The right side comes from the interface, across which $\ln n^2$ changes by $2\ln(n_1/n_2)$. Weak guidance is the premise that $n_1/n_2$ is so close to 1 that this term is dropped, while the step in $k_0^2n^2$ is kept. The transverse Cartesian components then decouple. We may take $E_x=\psi$, $E_y=0$, or the reverse, and $E_z$ follows from $\nabla\cdot\mathbf E=0$. Each choice is a linearly polarised (LP) mode with
\begin{equation}
\nabla_t^2\psi+\left(k_0^2n^2-\beta^2\right)\psi=0 .
\label{scalar}
\end{equation}
The coefficient of $\psi$ has a finite jump at $r=a$, so $\psi$ and $\partial\psi/\partial r$ are continuous there.

A guided mode is a nonzero solution that decays for $r\to\infty$ with $\beta>k_0n_2$. Multiplying (\ref{scalar}) by a real $\psi$ and integrating over the cross-section gives
\begin{equation}
\beta^2\int\psi^2\,dA=k_0^2\int n^2\psi^2\,dA-\int|\nabla_t\psi|^2\,dA<k_0^2n_1^2\int\psi^2\,dA .
\end{equation}
Hence $k_0n_2<\beta<k_0n_1$, and we can define positive numbers $u$ and $w$ by
\begin{equation}
u^2=a^2(k_0^2n_1^2-\beta^2),\qquad w^2=a^2(\beta^2-k_0^2n_2^2),\qquad u^2+w^2=V^2 .
\label{uw}
\end{equation}

Now separate variables, with $\psi=R(r)\cos l\phi$ or $R(r)\sin l\phi$ and $l=0,1,2,\dots$; for $l=0$ the cosine alone survives. The radial equation is Bessel's equation in the core and the modified Bessel equation in the cladding. Regularity at $r=0$ excludes $Y_l$, and decay at infinity excludes $I_l$. Thus $R=A\,J_l(ur/a)$ inside and $R=B\,K_l(wr/a)$ outside. Continuity requires
\begin{equation}
A\,J_l(u)=B\,K_l(w),\qquad A\,u\,J_l'(u)=B\,w\,K_l'(w).
\end{equation}
If $J_l(u)$ vanished, then $B=0$ because $K_l>0$. Since the positive zeros of $J_l$ are simple, $A=0$ would follow as well. So $J_l(u)\neq0$, and division gives
\begin{equation}
y_l(u)=z_l(w),\qquad y_l(u)=\frac{uJ_l'(u)}{J_l(u)},\qquad z_l(w)=\frac{wK_l'(w)}{K_l(w)} .
\label{yz}
\end{equation}
The recurrences $uJ_l'=uJ_{l-1}-lJ_l$ and $wK_l'=-wK_{l-1}-lK_l$ turn this, after adding $l$ to both sides, into the LP mode equation
\begin{equation}
\frac{u\,J_{l-1}(u)}{J_l(u)}=-\frac{w\,K_{l-1}(w)}{K_l(w)},\qquad u^2+w^2=V^2 .
\label{lp}
\end{equation}
For $l=0$ one uses $J_{-1}=-J_1$ and $K_{-1}=K_1$.

To count the roots we need the slopes of $y_l$ and $z_l$. Bessel's equation, $u(uJ_l')'=(l^2-u^2)J_l$, shows that $(uJ_l')^2+(u^2-l^2)J_l^2$ has derivative $2uJ_l^2$. It vanishes at $u=0$. The modified equation, $w(wK_l')'=(l^2+w^2)K_l$, shows likewise that $(wK_l')^2-(w^2+l^2)K_l^2$ has derivative $-2wK_l^2$. It vanishes at infinity. Therefore
\begin{equation}
(uJ_l')^2+(u^2-l^2)J_l^2=2\int_0^u tJ_l^2(t)\,dt,
\label{intJ}
\end{equation}
\begin{equation}
(wK_l')^2-(w^2+l^2)K_l^2=2\int_w^\infty tK_l^2(t)\,dt .
\label{intK}
\end{equation}
Differentiating the definitions in (\ref{yz}) gives $u\,y_l'=l^2-u^2-y_l^2$ and $w\,z_l'=l^2+w^2-z_l^2$. With (\ref{intJ}) and (\ref{intK}) these become
\begin{equation}
u\,y_l'=-\frac{2}{J_l^2(u)}\int_0^u tJ_l^2\,dt<0,\qquad
w\,z_l'=-\frac{2}{K_l^2(w)}\int_w^\infty tK_l^2\,dt<0 .
\end{equation}

At fixed $V$, increasing $u$ lowers $w=\sqrt{V^2-u^2}$ and so raises $z_l$. The difference
\begin{equation}
D_l(u)=y_l(u)-z_l\!\left(\sqrt{V^2-u^2}\right)
\end{equation}
thus decreases strictly on every interval between poles of $y_l$. These poles are the positive zeros $j_{l,1}<j_{l,2}<\dots$ of $J_l$. Call the interval that ends at $j_{l,m}$ branch $m$. On it $y_l$ falls to $-\infty$, starting from $+\infty$ if $m\ge2$ and from $y_l(0)=l$ if $m=1$. Because $K_l'<0$, (\ref{intK}) implies $z_l<-l$, so $D_l$ is positive at the start of branch 1 too. Each branch that lies wholly below $V$ therefore contains exactly one root.

There remains the branch cut off at $u=V$. There $w\to0$ and $z_l\to-l$, since $K_l\propto w^{-l}$ for $l\ge1$, while $z_0\to0$ because $K_0$ diverges logarithmically. This branch contains a root if and only if $y_l(V)+l<0$, where a pole at $V$ counts as $-\infty$.

Take $l\ge1$ first. The function $y_l+l=uJ_{l-1}/J_l$ starts each branch positive and decreases to $-\infty$, so it vanishes once per branch. Its zeros are those of $J_{l-1}$. Hence $j_{l-1,m}$ lies in branch $m$, which gives
\begin{equation}
j_{l-1,m}<j_{l,m},
\label{order}
\end{equation}
and the mode LP$_{lm}$, the $m$th root for given $l$, exists if and only if $V>j_{l-1,m}$.

For $l=0$ we have $y_0=-uJ_1/J_0$. On branch 1 it starts at zero and is negative from then on, so LP$_{01}$ exists for every $V>0$: it has no cutoff. On branch $m\ge2$ it vanishes once, at $j_{1,m-1}$. The cutoffs are therefore
\begin{equation}
V_{01}=0,\qquad V_{0m}=j_{1,m-1}\ (m\ge2),\qquad V_{lm}=j_{l-1,m}\ (l\ge1).
\label{cut}
\end{equation}
By (\ref{order}) the smallest positive cutoff is $j_{0,1}$, and it belongs to LP$_{11}$. The fibre guides one LP mode, in two polarisations, if and only if
\begin{equation}
0<V=\frac{2\pi a}{\lambda}\,\mathrm{NA}\le j_{0,1}=2.405.
\label{single}
\end{equation}
At equality LP$_{11}$ has $w=0$ and is not yet guided.

The absence of a cutoff does not mean tight confinement. For $l=0$, (\ref{yz}) reads $J_0(u)/[uJ_1(u)]=K_0(w)/[wK_1(w)]$. As $V\to0$ both $u$ and $w$ tend to zero, and the power series give
\begin{equation}
\frac{2}{u^2}-\frac14+o(1)=\ln\frac2w-\gamma+o(1),
\end{equation}
where $\gamma$ is Euler's constant. Since $u<V$, the left side is at least $2/V^2-1/4+o(1)$, so $w$ is bounded by a constant times $e^{-2/V^2}$. Then $2/u^2-2/V^2=2w^2/(u^2V^2)$ tends to zero, and
\begin{equation}
w\simeq2\exp\left(\frac14-\gamma-\frac{2}{V^2}\right)\qquad(V\to0),
\label{small}
\end{equation}
in the sense that the ratio of the two sides tends to 1. The cladding field, governed by the length $a/w$, spreads out exponentially in $1/V^2$.

At the other end, let $N_l(V)$ be the number of positive zeros of $J_l$ below $V$. Count both polarisations and, for $l\ge1$, both angular functions. By (\ref{cut}) the number of guided modes is
\begin{equation}
M=2(1+N_1)+4\sum_{l\ge1}N_{l-1}=2N_{\mathrm D}+2N_0+2N_1+2,
\qquad N_{\mathrm D}=N_0+2\sum_{l\ge1}N_l .
\label{count}
\end{equation}
Here $N_{\mathrm D}$ is the number of eigenvalues below $V^2$ of $-\nabla^2$ on the unit disc with $\psi=0$ on the rim, because its eigenfunctions are $J_l(j_{l,m}\rho)$ times $\cos l\phi$ or $\sin l\phi$. Weyl's law for a bounded smooth plane domain of area $S$ gives $N_{\mathrm D}\simeq SV^2/(4\pi)$, which is $V^2/4$ for $S=\pi$. The zeros of $J_0$ and $J_1$ have asymptotic spacing $\pi$, so $N_0$ and $N_1$ grow linearly in $V$. Hence
\begin{equation}
M\simeq\frac{V^2}{2}\qquad(V\to\infty).
\end{equation}

Now your germanium-doped silica fibre, with core radius $a=4100$ nm. I model it with an assumed core index $n_1=1.455$ and an assumed cladding index $n_2=1.45$, both taken as equal at the two wavelengths. The numbers that follow are those of this model. The aperture is $\mathrm{NA}=0.121$, and (\ref{single}) puts the LP$_{11}$ cutoff at
\begin{equation}
\lambda_{\mathrm c}=\frac{2\pi a\,\mathrm{NA}}{j_{0,1}}=1291\ \mathrm{nm}.
\end{equation}
Solving (\ref{lp}) for $l=0$ and using $\beta/k_0=\sqrt{n_2^2+w^2/(k_0a)^2}$ from (\ref{uw}) gives

\begin{center}
\begin{tabular}{lcc}
\hline
$\lambda$ (nm) & 1310 & 1550 \\
\hline
$V$ & 2.370 & 2.003 \\
$u$ & 1.638 & 1.529 \\
$w$ & 1.713 & 1.294 \\
$\beta/k_0$ & 1.45261 & 1.45209 \\
$a/w$ (nm) & 2390 & 3170 \\
\hline
\end{tabular}
\end{center}

Both wavelengths exceed $\lambda_{\mathrm c}$, so the model fibre guides LP$_{01}$ alone at each of them. At the longer wavelength $V$ is smaller, and the length $a/w$ in the cladding is larger.